# Cohesive-Zone Length of a Crack in a Chip's Epoxy Layer: test program

```python
# Result under test: the cohesive-zone scale of a mode I crack is
#     L = E * Gamma / s**2
# E: Young's modulus, Gamma: fracture energy, s: peak cohesive stress.
# Constant cohesive stress gives a small-scale zone of length (pi/8) L.
# With the same constant stress, a central crack of half-length a fails
# at remote stress
#     S = (2 s/pi) arccos(exp(-pi L/(8 a))).
# Working units: MPa and micrometres, so that 1 MPa um = 1 J/m^2.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import brentq

pi = np.pi
E = 10 * constants.giga / constants.mega       # MPa
Gamma = 3.0                                   # J/m^2 = MPa um
s = 50.0                                      # MPa


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def scale(modulus, energy, strength):
    return modulus * energy / strength**2


L = scale(E, Gamma, s)
opening_c = Gamma / s
K_c = np.sqrt(E * Gamma)                      # MPa sqrt(um)

# Elastic half-plane y > 0 under surface traction p cos(kx).
x, y = sp.symbols("x y", real=True)
k, p, Y = sp.symbols("k p Y", positive=True)
nu = sp.symbols("nu", real=True)
phi = -p / k**2 * (1 + k * y) * sp.exp(-k * y) * sp.cos(k * x)
biharmonic = (sp.diff(phi, x, 4) + 2 * sp.diff(phi, x, 2, y, 2)
              + sp.diff(phi, y, 4))
sxx, syy = sp.diff(phi, y, 2), sp.diff(phi, x, 2)
sxy = -sp.diff(phi, x, y)
assert sp.simplify(biharmonic) == 0
assert sp.simplify(sxy.subs(y, 0)) == 0
assert sp.simplify(syy.subs(y, 0) - p * sp.cos(k * x)) == 0
strain_yy = sp.expand((syy - nu * sxx) / Y)
surface_uy = -sp.integrate(strain_yy, (y, 0, sp.oo))
assert sp.simplify(surface_uy + 2 * p * sp.cos(k * x) / (Y * k)) == 0
surface_exx = ((sxx - nu * syy) / Y).subs(y, 0)
assert sp.simplify(surface_exx - p * (1 - nu) * sp.cos(k * x) / Y) == 0


# Stress at distance d from a uniform opening over an element of width w.
def kernel(d, w):
    return E / (4 * pi) * w / (d**2 - w**2 / 4)


# A sinusoidal opening must have the half-plane stiffness E k / 4.
w_test, k_test = 0.02, 1.0
d_test = w_test * np.arange(-100000, 100001)
response = np.sum(kernel(d_test, w_test) * np.cos(k_test * d_test))
assert abs(response / (-E * k_test / 4) - 1) < 2e-3


def failure_stress(a, strength):
    length = scale(E, Gamma, strength)
    return 2 * strength / pi * np.arccos(np.exp(-pi * length / (8 * a)))


def finite_zone(a, strength):
    length = scale(E, Gamma, strength)
    return a * np.expm1(pi * length / (8 * a))


def boundary_crack(a, remote, strength, n_crack):
    """Find the zone end from the stress limit for a given load and mesh."""
    w = a / n_crack

    def solve(n_zone):
        n = n_crack + n_zone
        centre = (np.arange(n) + 0.5) * w
        matrix = (kernel(centre[:, None] - centre[None, :], w)
                  + kernel(centre[:, None] + centre[None, :], w))
        traction = np.where(centre > a, strength, 0.0)
        jump = np.linalg.solve(matrix, traction - remote)
        ahead = (n + 0.5) * w
        stress = remote + np.dot(kernel(ahead - centre, w)
                                 + kernel(ahead + centre, w), jump)
        return jump, stress

    low, high = 0, 240
    assert solve(low)[1] > strength and solve(high)[1] < strength
    while high - low > 1:
        middle = (low + high) // 2
        if solve(middle)[1] > strength:
            low = middle
        else:
            high = middle
    jump = solve(high)[0]
    return high * w, 0.5 * (jump[n_crack - 1] + jump[n_crack])


crack_rows = []
for a, strength in [(3.0, s), (10.0, s), (30.0, s), (10.0, 2 * s)]:
    remote = failure_stress(a, strength)
    predicted = finite_zone(a, strength)
    n_crack = int(np.ceil(80 * a / predicted))
    zone, opening = boundary_crack(a, remote, strength, n_crack)
    # Finite elements locate the zone end only to about an element width.
    assert abs(zone / predicted - 1) < 0.05
    assert abs(opening / (Gamma / strength) - 1) < 0.03
    crack_rows.append((a, strength, remote, predicted, zone, opening))

# Long and short crack limits.
a_long, a_short = 1000 * L, 0.01 * L
griffith = np.sqrt(E * Gamma / (pi * a_long))
assert abs(failure_stress(a_long, s) / griffith - 1) < 1e-3
assert abs(failure_stress(a_short, s) / s - 1) < 1e-3
a_cross = brentq(lambda a: np.sqrt(E * Gamma / (pi * a)) - s,
                 0.01 * L, 10 * L)
assert abs(a_cross / (L / pi) - 1) < 1e-9


# Semi-infinite crack: lengths in L, stresses in s, openings in Gamma/s.
# The variable u is the square root of distance behind the zone tip.
def opening_rows(points, edges):
    X = np.atleast_1d(points)[:, None]
    u = edges[None, :]
    gap = np.maximum(np.abs(X - u), 1e-300)
    primitive = X * u + 0.5 * (u**2 - X**2) * np.log((X + u) / gap)
    return 8 / pi * (2 * X * np.diff(edges)[None, :]
                     - np.diff(primitive, axis=1))


def softening(length, n=500):
    edges = np.linspace(0, np.sqrt(length), n + 1)
    middle = 0.5 * (edges[1:] + edges[:-1])
    matrix = opening_rows(middle, edges)
    traction = np.linalg.solve(np.eye(n) + matrix / 2, np.ones(n))
    end_opening = (opening_rows(edges[-1], edges) @ traction)[0]
    K_scaled = 2 * np.sqrt(2 / pi) * np.sum(traction * np.diff(edges))
    return 1 - end_opening / 2, K_scaled


uniform_edges = np.linspace(0, np.sqrt(pi / 8), 201)
uniform_opening = np.sum(opening_rows(uniform_edges[-1], uniform_edges))
assert abs(uniform_opening - 1) < 1e-9
soft_factor = brentq(lambda length: softening(length)[0], 0.4, 1.0)
soft_K = softening(soft_factor)[1]
assert abs(soft_K**2 - 1) < 5e-3
soft_coarse = brentq(lambda length: softening(length, 250)[0], 0.4, 1.0)
assert abs(soft_factor / soft_coarse - 1) < 5e-3

# Rough inputs for a filled-epoxy layer on silicon. The interface zone
# lengths neglect normal-shear coupling and assume large bodies.
nu_layer, nu_si, E_si = 0.30, 0.22, 160000.0
thickness, filler = 50.0, 1.0                 # um
expansion_mismatch, cooling = 17e-6, 100.0    # 1/K, K
E_layer_ps = E / (1 - nu_layer**2)
E_si_ps = E_si / (1 - nu_si**2)


def interface_modulus(first, second):
    return 2 / (1 / first + 1 / second)


E_interface = interface_modulus(E_layer_ps, E_si_ps)
L_ps = scale(E_layer_ps, Gamma, s)
L_interface = scale(E_interface, Gamma, s)
E_si_low = 130000.0
L_interface_low = scale(interface_modulus(
    E_layer_ps, E_si_low / (1 - nu_si**2)), Gamma, s)

# Coupling ratio from half-plane responses and from Dundurs' formula.
nu1, nu2 = nu_layer / (1 - nu_layer), nu_si / (1 - nu_si)
beta = -((1 - nu1) / E_layer_ps - (1 - nu2) / E_si_ps) / (
    2 / E_layer_ps + 2 / E_si_ps)
mu1, mu2 = E / (2 * (1 + nu_layer)), E_si / (2 * (1 + nu_si))
dundurs = (mu1 * (1 - 2 * nu_si) - mu2 * (1 - 2 * nu_layer)) / (
    2 * (mu1 * (1 - nu_si) + mu2 * (1 - nu_layer)))
assert abs(beta - dundurs) < 1e-12

# Thermal energy released when one in-plane stress relaxes to zero.
thermal_stress = E * expansion_mismatch * cooling / (1 - nu_layer)
compliance = np.array([[1, -nu_layer], [-nu_layer, 1]]) / E
stress_before = np.array([thermal_stress, thermal_stress])
strain_before = compliance @ stress_before
energy_before = 0.5 * stress_before @ strain_before
energy_after = 0.5 * E * strain_before[1]**2
thermal_drive = thickness * (energy_before - energy_after)
drive_formula = (1 - nu_layer**2) * thermal_stress**2 * thickness / (2 * E)
assert abs(thermal_drive / drive_formula - 1) < 1e-10

show("Modulus E", E / 1000, "GPa")
show("Fracture energy Gamma", Gamma, "J/m^2")
show("Cohesive strength s", s, "MPa")
show("Process-zone scale L", L, "um")
show("Process-zone scale L", L * 1e-6, "m")
show("Strain scale s/E", s / E)
show("Critical opening Gamma/s", opening_c * 1000, "nm")
show("Critical stress intensity K", K_c * 1e-3, "MPa sqrt(m)")
show("Constant-stress zone factor pi/8", pi / 8)
show("Constant-stress zone length", pi / 8 * L, "um")
show("Linear-softening zone factor", soft_factor)
show("Linear-softening zone length", soft_factor * L, "um")
show("Linear-softening computed K^2/(E Gamma)", soft_K**2, digits=6)
show("Strength/Griffith crossing half-length", a_cross, "um")
show("Failure stress at crossing, constant cohesive stress", failure_stress(a_cross, s), "MPa")
print("Finite cracks, constant cohesive stress: a [um], s [MPa], failure S [MPa], "
      "zone formula [um], zone numerical [um], opening numerical [nm]")
for a, strength, remote, predicted, zone, opening in crack_rows:
    print(f"  {a:.0f}, {strength:.0f}, {remote:.2f}, "
          f"{predicted:.3f}, {zone:.3f}, {opening * 1000:.2f}")
for a in (3.0, 10.0, 30.0):
    show(f"Griffith stress at a = {a:.0f} um",
         np.sqrt(E * Gamma / (pi * a)), "MPa")
show("Layer Poisson ratio, rough", nu_layer)
show("Silicon Poisson ratio, rough", nu_si)
show("Silicon modulus, rough", E_si / 1000, "GPa")
show("Plane-strain layer modulus", E_layer_ps / 1000, "GPa")
show("Plane-strain scale L", L_ps, "um")
show("Effective interface modulus", E_interface / 1000, "GPa")
show("Interface scale L with silicon", L_interface, "um")
show("Interface scale / simple scale", L_interface / L)
show("Interface constant-stress zone, no coupling", pi / 8 * L_interface, "um")
show("Interface linear-softening zone, no coupling", soft_factor * L_interface, "um")
show("Lower silicon modulus, rough", E_si_low / 1000, "GPa")
show("Interface scale with lower silicon modulus", L_interface_low, "um")
show("Normal-shear coupling beta", beta)
show("Coupling squared beta^2", beta**2)
show("Scale L if strength is 20% higher", scale(E, Gamma, 1.2 * s), "um")
show("Scale L if strength is 20% lower", scale(E, Gamma, 0.8 * s), "um")
show("Scale L if E and s both fall 20% when hot",
     scale(0.8 * E, Gamma, 0.8 * s), "um")
show("Layer thickness, rough", thickness, "um")
show("Interface softening zone / layer thickness",
     soft_factor * L_interface / thickness)
show("Filler size, rough", filler, "um")
show("Filler size / constant-stress zone", filler / (pi / 8 * L))
show("Expansion mismatch, rough", expansion_mismatch * 1e6, "ppm/K")
show("Cooling interval", cooling, "K")
show("Thermal biaxial stress", thermal_stress, "MPa")
show("Thermal delamination energy, free top", thermal_drive, "J/m^2")
show("Thermal energy / Gamma", thermal_drive / Gamma)
print("ALL CHECKS PASSED")
```

Running it gives:

```
Modulus E: 10 GPa
Fracture energy Gamma: 3 J/m^2
Cohesive strength s: 50 MPa
Process-zone scale L: 12 um
Process-zone scale L: 1.2e-05 m
Strain scale s/E: 0.005
Critical opening Gamma/s: 60 nm
Critical stress intensity K: 0.1732 MPa sqrt(m)
Constant-stress zone factor pi/8: 0.3927
Constant-stress zone length: 4.712 um
Linear-softening zone factor: 0.7312
Linear-softening zone length: 8.774 um
Linear-softening computed K^2/(E Gamma): 1
Strength/Griffith crossing half-length: 3.82 um
Failure stress at crossing, constant cohesive stress: 40.59 MPa
Finite cracks, constant cohesive stress: a [um], s [MPa], failure S [MPa], zone formula [um], zone numerical [um], opening numerical [nm]
  3, 50, 43.33, 11.431, 11.429, 60.00
  10, 50, 28.54, 6.020, 6.015, 60.00
  30, 50, 17.38, 5.103, 5.096, 60.00
  10, 100, 30.30, 1.250, 1.250, 30.00
Griffith stress at a = 3 um: 56.42 MPa
Griffith stress at a = 10 um: 30.9 MPa
Griffith stress at a = 30 um: 17.84 MPa
Layer Poisson ratio, rough: 0.3
Silicon Poisson ratio, rough: 0.22
Silicon modulus, rough: 160 GPa
Plane-strain layer modulus: 10.99 GPa
Plane-strain scale L: 13.19 um
Effective interface modulus: 20.63 GPa
Interface scale L with silicon: 24.76 um
Interface scale / simple scale: 2.063
Interface constant-stress zone, no coupling: 9.722 um
Interface linear-softening zone, no coupling: 18.1 um
Lower silicon modulus, rough: 130 GPa
Interface scale with lower silicon modulus: 24.41 um
Normal-shear coupling beta: -0.2462
Coupling squared beta^2: 0.0606
Scale L if strength is 20% higher: 8.333 um
Scale L if strength is 20% lower: 18.75 um
Scale L if E and s both fall 20% when hot: 15 um
Layer thickness, rough: 50 um
Interface softening zone / layer thickness: 0.362
Filler size, rough: 1 um
Filler size / constant-stress zone: 0.2122
Expansion mismatch, rough: 17 ppm/K
Cooling interval: 100 K
Thermal biaxial stress: 24.29 MPa
Thermal delamination energy, free top: 1.342 J/m^2
Thermal energy / Gamma: 0.4473
ALL CHECKS PASSED
```
